# Why inner nanosheets can run hotter in a gate-all-around stack: verification in Python

```python
"""Why an interior nanosheet in a gate-all-around stack can run hotter.

Result under test, for identical sheets with equal power P:
  T_i - (T_below + T_above)/2 = w*R_D*q_i/2 + (1-w)*R_G*(P-q_i)/2
  w = r_g/(r_g+r_s)
T_i : mean temperature rise of sheet i above ambient
q_i : heat from sheet i into source and drain; P-q_i goes to the gate metal
r_g : sheet-to-gate resistance (dielectric and interfaces)
r_s : sheet-to-source/drain resistance (both ends in parallel)
R_D, R_G : vertical resistance per sheet pitch of the pillars / gate metal
Unequal powers add r_g*r_s/(r_g+r_s) times the same difference of powers.
All resistances are thermal, in K/W.
"""
import numpy as np
from scipy.integrate import quad
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(7)
AMBIENT = -1


def solve_network(size, links, powers):
    """Node temperature rises from Kirchhoff heat balance."""
    matrix = np.zeros((size, size))
    for a, b, resistance in links:
        g = 1.0 / resistance
        matrix[a, a] += g
        if b != AMBIENT:
            matrix[b, b] += g
            matrix[a, b] -= g
            matrix[b, a] -= g
    return np.linalg.solve(matrix, powers)


def rail_links(first, n, step, bottom, top):
    """Vertical chain of n nodes with a sink at each end."""
    links = [(first + i, first + i + 1, step) for i in range(n - 1)]
    return links + [(first, AMBIENT, bottom), (first + n - 1, AMBIENT, top)]


def solve_stack(powers, r_s, r_g, R_D, R_G, sinks):
    """sinks = pillar bottom, pillar top, gate bottom, gate top."""
    n = len(powers)
    links = rail_links(n, n, R_D, sinks[0], sinks[1])
    links += rail_links(2 * n, n, R_G, sinks[2], sinks[3])
    for i in range(n):
        links += [(i, n + i, r_s), (i, 2 * n + i, r_g)]
    rise = solve_network(3 * n, links, np.r_[powers, np.zeros(2 * n)])
    return rise[:n], rise[n:2 * n], rise[2 * n:]


def excess(values, i=1):
    return values[i] - 0.5 * (values[i - 1] + values[i + 1])


# ---- conductivity reduction between diffuse parallel walls ----
def confinement_factor(thickness_over_mfp):
    d = thickness_over_mfp

    def integrand(mu):
        return 1.5 * (1 - mu**2) * (1 - mu / d * (1 - np.exp(-d / mu)))
    return quad(integrand, 0, 1, limit=200)[0]


def free_flight_factor(thickness_over_mfp, samples=1000000):
    """Random flights that end by scattering or at a wall."""
    height = thickness_over_mfp * rng.random(samples)
    cosine = 2 * rng.random(samples) - 1
    angle = 2 * np.pi * rng.random(samples)
    to_wall = np.where(cosine > 0, thickness_over_mfp - height, height)
    to_wall = to_wall / np.maximum(np.abs(cosine), 1e-12)
    flight = np.minimum(rng.exponential(size=samples), to_wall)
    along_squared = (1 - cosine**2) * np.cos(angle)**2
    return 3 * np.mean(along_squared * flight)


# ---- round model parameters ----
nm = 1e-9
width, gate_length, thickness = 30 * nm, 15 * nm, 5 * nm
pitch, spacer, pillar_length = 15 * nm, 5 * nm, 20 * nm
k_bulk, mean_free_path = 100.0, 100 * nm
k_metal, metal_side = 20.0, 10 * nm
dielectric_area_resistance = 1.0e-8
power = 20e-6
balanced = (1.0e6, 1.5e6, 1.0e7, 5.0e6)
weak_top = (1.0e6, 1.0e7, 1.0e7, 5.0e7)

factor_sheet = confinement_factor(thickness / mean_free_path)
factor_pillar = confinement_factor(pillar_length / mean_free_path)
flight_sheet = free_flight_factor(thickness / mean_free_path)
flight_pillar = free_flight_factor(pillar_length / mean_free_path)
assert abs(flight_sheet / factor_sheet - 1) < 0.02   # sampling noise
assert abs(flight_pillar / factor_pillar - 1) < 0.02

k_sheet, k_pillar = k_bulk * factor_sheet, k_bulk * factor_pillar
sheet_section = width * thickness
r_sheet = gate_length / (k_sheet * sheet_section)
r_spacer_side = spacer / (k_sheet * sheet_section)
dielectric_area = 2 * (width + thickness) * gate_length
r_g = dielectric_area_resistance / dielectric_area
R_D = pitch / (k_pillar * 2 * pillar_length * width)
R_D_bulk = pitch / (k_bulk * 2 * pillar_length * width)
R_G = pitch / (k_metal * 2 * metal_side * gate_length)


def source_drain_link(gate_resistance):
    """Exact lumped link of a uniformly heated, leaking sheet."""
    a = 0.5 * np.sqrt(r_sheet / gate_resistance)
    eta = np.tanh(a) / a
    return gate_resistance * (1 / eta - 1) + r_spacer_side / 2


r_s = source_drain_link(r_g)
w = r_g / (r_g + r_s)
equal = np.full(3, power)
T, D, G = solve_stack(equal, r_s, r_g, R_D, R_G, balanced)
q = (T - D) / r_s


# ---- sheets resolved along the channel, separate source and drain ----
def resolved_means(skew, cells=100, n=3):
    links = []
    for first in (0, n):
        links += rail_links(first, n, 2 * R_D,
                            2 * balanced[0], 2 * balanced[1])
    links += rail_links(2 * n, n, R_G, balanced[2], balanced[3])
    loads = np.zeros(3 * n + n * cells)
    position = (np.arange(cells) + 0.5) / cells * 2 - 1
    step = r_sheet / cells
    for i in range(n):
        start = 3 * n + i * cells
        loads[start:start + cells] = power / cells * (1 + skew * position)
        links += [(start + j, start + j + 1, step) for j in range(cells - 1)]
        links += [(start + j, 2 * n + i, r_g * cells) for j in range(cells)]
        links += [(start, i, step / 2 + r_spacer_side),
                  (start + cells - 1, n + i, step / 2 + r_spacer_side)]
    rise = solve_network(len(loads), links, loads)
    return rise[3 * n:].reshape(n, cells).mean(axis=1)


resolved = resolved_means(0.0)
resolved_skewed = resolved_means(0.8)
assert np.allclose(resolved, T, rtol=1e-4)         # grid error only
assert np.allclose(resolved_skewed, T, rtol=1e-4)

# ---- identity in random five-sheet networks with unequal powers ----
for _ in range(200):
    rs, rg, rd, rm = 10 ** rng.uniform(5, 7, 4)
    loads = power * rng.uniform(0.5, 1.5, 5)
    t, d, _g = solve_stack(loads, rs, rg, rd, rm, 10 ** rng.uniform(5, 7, 4))
    share = rg / (rg + rs)
    for i in (1, 2, 3):
        into_pillars = (t[i] - d[i]) / rs
        predicted = (0.5 * share * rd * into_pillars
                     + 0.5 * (1 - share) * rm * (loads[i] - into_pillars)
                     + share * rs * excess(loads, i))
        assert abs(excess(t, i) - predicted) < 1e-8 * t.max()

# ---- one rail: temperatures and the condition for an interior maximum ----
inside_count = 0
for _ in range(400):
    n = int(rng.integers(3, 7))
    B, A, R = 10 ** rng.uniform(5, 7, 3)
    u = solve_network(n, rail_links(0, n, R, B, A), np.full(n, power))
    Qb = n * power * (A + (n - 1) * R / 2) / (A + B + (n - 1) * R)
    level = np.arange(1, n + 1)
    formula = Qb * (B + (level - 1) * R) - power * R * level * (level - 1) / 2
    assert np.allclose(u, formula, rtol=1e-8)
    condition = (B < (n - 1) * (A + (n - 2) * R / 2)
                 and A < (n - 1) * (B + (n - 2) * R / 2))
    observed = u[1] > u[0] and u[-2] > u[-1]
    assert condition == observed
    inside_count += int(observed)
assert 0 < inside_count < 400

# ---- causal claims ----
# Gate path alone: more dielectric resistance lifts every sheet equally.
thin = solve_stack(equal, 1e18, r_g, R_D, R_G, balanced)[0]
thick = solve_stack(equal, 1e18, 2 * r_g, R_D, R_G, balanced)[0]
assert np.allclose(thick - thin, power * r_g, rtol=1e-6)
assert np.isclose(excess(thin), power * R_G / 2, rtol=1e-6)

# Gate metal vertically isothermal: both obstacles are then needed.
tiny = 1.0


def case(gate_resistance, pillar_step, metal_step):
    link = source_drain_link(gate_resistance)
    return solve_stack(equal, link, gate_resistance,
                       pillar_step, metal_step, balanced)[0]


assert abs(excess(case(tiny, R_D, tiny))) < 1e-3 * excess(T)
assert abs(excess(case(r_g, tiny, tiny))) < 1e-3 * excess(T)
scan = [excess(case(f * r_g, R_D, tiny)) for f in (0.01, 0.1, 1, 10)]
assert np.all(np.diff(scan) > 0)

T_weak = solve_stack(equal, r_s, r_g, R_D, R_G, weak_top)[0]
assert np.argmax(T) == 1 and np.argmax(T_weak) == 2
assert np.all((q > 0) & (q < power))


# ---- two-dimensional pillar: error of the one-dimensional rail ----
def pillar_ratio(h=0.5):
    """Lengths in nm, unit conductivity, unit heat through each mouth."""
    nx, nz = int(20 / h), int(60 / h)
    matrix, load = lil_matrix((nx * nz, nx * nz)), np.zeros(nx * nz)
    for ix in range(nx):
        for iz in range(nz):
            a = ix * nz + iz
            for jx, jz in ((ix + 1, iz), (ix, iz + 1)):
                if jx < nx and jz < nz:
                    b = jx * nz + jz
                    matrix[a, a] += 1
                    matrix[b, b] += 1
                    matrix[a, b] -= 1
                    matrix[b, a] -= 1
            if iz in (0, nz - 1):
                matrix[a, a] += 2
    mouths = [np.arange(int((z - 2.5) / h), int((z + 2.5) / h))
              for z in (15, 30, 45)]
    for mouth in mouths:
        load[mouth] = 1 / len(mouth)
    rise = spsolve(matrix.tocsc(), load)
    means = [rise[mouth].mean() for mouth in mouths]
    return excess(means) / (0.5 * 15 / 20)


ratio_2d = pillar_ratio()
assert abs(ratio_2d - 1) < 0.15   # spreading overlaps between near mouths

# ---- worked example ----
print(f"sheet width, gate length, thickness: {width/nm:.0f}, "
      f"{gate_length/nm:.0f}, {thickness/nm:.0f} nm")
print(f"pitch, spacer, pillar length: {pitch/nm:.0f}, {spacer/nm:.0f}, "
      f"{pillar_length/nm:.0f} nm")
print(f"bulk conductivity: {k_bulk:.0f} W/(m K)")
print(f"phonon mean free path: {mean_free_path/nm:.0f} nm")
print(f"gate metal: {k_metal:.0f} W/(m K), each side "
      f"{metal_side/nm:.0f} nm thick")
print(f"dielectric + interfaces: {dielectric_area_resistance:.1e} m^2 K/W")
print(f"power per sheet: {power*1e6:.0f} uW")
print("sinks: pillar bottom, pillar top, gate bottom, gate top")
print("  balanced:", *[f"{x/1e6:.1f}" for x in balanced], "K/uW")
print("  weak top:", *[f"{x/1e6:.1f}" for x in weak_top], "K/uW")
print(f"confinement factor, sheet: {factor_sheet:.4f} "
      f"(random flights {flight_sheet:.4f})")
print(f"confinement factor, pillar: {factor_pillar:.4f} "
      f"(random flights {flight_pillar:.4f})")
print(f"conductivity, sheet: {k_sheet:.2f} W/(m K)")
print(f"conductivity, pillar: {k_pillar:.2f} W/(m K)")
print(f"r_sheet end to end: {r_sheet/1e6:.3f} K/uW")
print(f"one spacer: {r_spacer_side/1e6:.3f} K/uW")
print(f"r_g: {r_g/1e6:.3f} K/uW")
print(f"r_a: {(r_s-r_spacer_side/2)/1e6:.3f} K/uW")
print(f"r_s: {r_s/1e6:.3f} K/uW")
print(f"w: {w:.4f}")
print(f"R_D confined: {R_D/1e6:.4f} K/uW")
print(f"R_D with bulk conductivity: {R_D_bulk/1e6:.4f} K/uW")
print(f"R_G: {R_G/1e6:.3f} K/uW")
print("balanced sinks, bottom to top:")
print("  sheet rises:", *[f"{x:.3f}" for x in T], "K")
print("  resolved channel:", *[f"{x:.3f}" for x in resolved], "K")
print("  pillar rises:", *[f"{x:.3f}" for x in D], "K")
print("  gate metal rises:", *[f"{x:.3f}" for x in G], "K")
print("  heat into pillars:", *[f"{x*1e6:.3f}" for x in q], "uW")
print(f"  middle-sheet excess: {excess(T):.3f} K")
print(f"    pillar term: {0.5*w*R_D*q[1]:.3f} K")
print(f"    gate-metal term: {0.5*(1-w)*R_G*(power-q[1]):.3f} K")
print("weak top sink, bottom to top:")
print("  sheet rises:", *[f"{x:.3f}" for x in T_weak], "K")
print(f"  middle-sheet excess: {excess(T_weak):.3f} K")
print("changes with balanced sinks: excess, middle-sheet rise")
for label, args in (
        ("r_g x 0.1", (0.1 * r_g, R_D, R_G)),
        ("r_g x 10", (10 * r_g, R_D, R_G)),
        ("bulk pillars", (r_g, R_D_bulk, R_G)),
        ("isothermal gate metal", (r_g, R_D, tiny)),
        ("isothermal gate metal, r_g x 0.1", (0.1 * r_g, R_D, tiny)),
        ("isothermal gate metal, r_g x 10", (10 * r_g, R_D, tiny)),
        ("isothermal gate metal, bulk pillars", (r_g, R_D_bulk, tiny))):
    changed = case(*args)
    print(f"  {label}: {excess(changed):.3f} K, {changed[1]:.3f} K")
print(f"2D pillar excess / 1D rail excess: {ratio_2d:.3f}")
print("checks complete")
```

Printed output:

```
sheet width, gate length, thickness: 30, 15, 5 nm
pitch, spacer, pillar length: 15, 5, 20 nm
bulk conductivity: 100 W/(m K)
phonon mean free path: 100 nm
gate metal: 20 W/(m K), each side 10 nm thick
dielectric + interfaces: 1.0e-08 m^2 K/W
power per sheet: 20 uW
sinks: pillar bottom, pillar top, gate bottom, gate top
  balanced: 1.0 1.5 10.0 5.0 K/uW
  weak top: 1.0 10.0 10.0 50.0 K/uW
confinement factor, sheet: 0.1294 (random flights 0.1295)
confinement factor, pillar: 0.3230 (random flights 0.3233)
conductivity, sheet: 12.94 W/(m K)
conductivity, pillar: 32.30 W/(m K)
r_sheet end to end: 7.728 K/uW
one spacer: 2.576 K/uW
r_g: 9.524 K/uW
r_a: 0.635 K/uW
r_s: 1.923 K/uW
w: 0.8320
R_D confined: 0.3870 K/uW
R_D with bulk conductivity: 0.1250 K/uW
R_G: 2.500 K/uW
balanced sinks, bottom to top:
  sheet rises: 62.135 66.272 63.663 K
  resolved channel: 62.137 66.274 63.665 K
  pillar rises: 29.174 33.833 31.964 K
  gate metal rises: 34.866 36.425 30.148 K
  heat into pillars: 17.137 16.866 16.481 uW
  middle-sheet excess: 3.373 K
    pillar term: 2.715 K
    gate-metal term: 0.658 K
weak top sink, bottom to top:
  sheet rises: 80.586 91.368 95.470 K
  middle-sheet excess: 3.340 K
changes with balanced sinks: excess, middle-sheet rise
  r_g x 0.1: 4.616 K, 59.485 K
  r_g x 10: 3.675 K, 76.064 K
  bulk pillars: 1.511 K, 64.267 K
  isothermal gate metal: 2.665 K, 65.456 K
  isothermal gate metal, r_g x 0.1: 0.935 K, 56.344 K
  isothermal gate metal, r_g x 10: 3.655 K, 76.033 K
  isothermal gate metal, bulk pillars: 0.869 K, 63.507 K
2D pillar excess / 1D rail excess: 1.089
checks complete
```
